# Förster transfer rates for a molecular pair and an acceptor sheet: test program

```python
"""Foerster transfer between a donor and an acceptor, and to an acceptor sheet.

Result under test (hbar = 1):
  k = 2 pi V^2 J,  V = kappa dD dA / R^3,  J = integral of L_D(E) L_A(E),
  mean kappa^2 = 2/3 for isotropic orientations,
  k_sheet = k_D * pi * n_s * R0^6 / (2 d^4).
dD, dA: transition dipoles; R: separation; kappa: orientation factor;
L_D, L_A: unit-area emission and absorption line shapes; k_D: donor decay
rate without acceptors; R0: distance where k = k_D; n_s: acceptors per area;
d: height of the donor above the sheet.
Energies are in eV, lengths in angstrom, rates are given as hbar*k in eV.
"""
import numpy as np
from scipy import constants as const

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
HBAR_EV_NS = const.hbar / const.e * 1e9                    # eV ns
HBAR_C = const.hbar * const.c / const.e * 1e10             # eV angstrom

dipole = 1.5            # e angstrom, donor and acceptor alike
center_d, center_a = 2.00, 2.05
width_d, width_a = 0.07, 0.07
donor_decay = 1.0e-7    # hbar k_D
distance = 50.0
spacing = 10.0          # square lattice of acceptors
height = 100.0


def gauss(x, width):
    return np.exp(-x**2 / (2 * width**2)) / (np.sqrt(2 * np.pi) * width)


# ---- dipole coupling against the full Coulomb energy of charge pairs ----
def kappa_of(u, w, n):
    return np.dot(u, w) - 3 * np.dot(u, n) * np.dot(w, n)


def charge_pair_coupling(u, w, n, separation, length):
    charge = dipole / length
    total = 0.0
    for s in (1, -1):
        for t in (1, -1):
            gap = separation * n + 0.5 * length * (t * w - s * u)
            total += s * t * charge**2 / np.linalg.norm(gap)
    return COULOMB * total


u_gen = np.array([0.0, 0.6, 0.8])
w_gen = np.array([0.6, 0.0, 0.8])
n_gen = np.array([2.0, 1.0, 2.0]) / 3
v_dipole = COULOMB * kappa_of(u_gen, w_gen, n_gen) * dipole**2 / 50.0**3
v_charges = charge_pair_coupling(u_gen, w_gen, n_gen, 50.0, 0.5)
assert abs(v_charges / v_dipole - 1) < 1e-3

z_axis = np.array([0.0, 0.0, 1.0])
pair_length = 5.0
dipole_error = {}
for r in (10.0, 20.0, 50.0):
    full = charge_pair_coupling(z_axis, z_axis, z_axis, r, pair_length)
    dipole_error[r] = full / (-2 * COULOMB * dipole**2 / r**3) - 1
v_near = charge_pair_coupling(u_gen, w_gen, n_gen, 100.0, pair_length)
v_far = charge_pair_coupling(u_gen, w_gen, n_gen, 200.0, pair_length)
pair_exponent = 2 * np.log(v_far / v_near) / np.log(2)
assert abs(pair_exponent + 6) < 0.03

# ---- thermal golden-rule sum against the overlap of two spectra ----
def oscillator(quantum, huang_rhys, levels=14, size=50):
    """Levels of a plain and a displaced oscillator, squared overlaps."""
    n = np.arange(size)
    lower = np.diag(np.sqrt(n[1:]), 1)
    shifted = quantum * (np.diag(n) + np.sqrt(huang_rhys) * (lower + lower.T))
    energy, vectors = np.linalg.eigh(shifted)
    return quantum * n[:levels], energy[:levels], vectors[:levels, :levels]**2


def boltzmann(energy, thermal=0.025):
    p = np.exp(-(energy - energy[0]) / thermal)
    return p / p.sum()


ground_d, excited_d, overlap_d = oscillator(0.04, 1.0)
ground_a, excited_a, overlap_a = oscillator(0.03, 0.8)
emission = (2.00 + excited_d[None, :] - ground_d[:, None]).ravel()
emission_weight = (overlap_d * boltzmann(excited_d)[None, :]).ravel()
absorption = (2.05 + excited_a[None, :] - ground_a[:, None]).ravel()
absorption_weight = (overlap_a * boltzmann(ground_a)[:, None]).ravel()
line = 0.02
# initial minus final total energy, built from the four vibrational levels
initial = 2.00 + excited_d[None, :, None, None] + ground_a[None, None, :, None]
final = 2.05 + ground_d[:, None, None, None] + excited_a[None, None, None, :]
pair_weight = (overlap_d[:, :, None, None] * overlap_a[None, None, :, :]
               * boltzmann(excited_d)[None, :, None, None]
               * boltzmann(ground_a)[None, None, :, None])
joint_sum = np.sum(pair_weight * gauss(initial - final, np.sqrt(2) * line))
grid = np.linspace(0.8, 3.2, 2401)
step = grid[1] - grid[0]
spectrum_d = gauss(grid[:, None] - emission, line) @ emission_weight
spectrum_a = gauss(grid[:, None] - absorption, line) @ absorption_weight
spectral_product = np.sum(spectrum_d * spectrum_a) * step
assert abs(joint_sum / spectral_product - 1) < 1e-6

# ---- Gaussian overlap: quadrature against the closed form ----
overlap_j = np.sum(gauss(grid - center_d, width_d)
                   * gauss(grid - center_a, width_a)) * step
joint_width = np.hypot(width_d, width_a)
assert abs(overlap_j / gauss(center_a - center_d, joint_width) - 1) < 1e-8


# ---- golden rule against the Schroedinger equation ----
def survival(coupling, t_end, dt=0.5):
    """Donor population when coupled to all pairs of final levels."""
    x = np.linspace(center_d - 4 * width_d, center_d + 4 * width_d, 80)
    y = np.linspace(center_a - 4 * width_a, center_a + 4 * width_a, 97)
    p = gauss(x - center_d, width_d)
    q = gauss(y - center_a, width_a)
    link = coupling * np.sqrt(np.outer(p / p.sum(), q / q.sum())).ravel()
    detuning = (y[None, :] - x[:, None]).ravel()

    def slope(c0, c):
        return -1j * np.dot(link, c), -1j * (detuning * c + link * c0)

    c0, c = 1.0 + 0j, np.zeros(link.size, complex)
    population = [1.0]
    for _ in range(int(round(t_end / dt))):
        a0, a = slope(c0, c)
        b0, b = slope(c0 + dt / 2 * a0, c + dt / 2 * a)
        e0, e = slope(c0 + dt / 2 * b0, c + dt / 2 * b)
        f0, f = slope(c0 + dt * e0, c + dt * e)
        c0 = c0 + dt / 6 * (a0 + 2 * b0 + 2 * e0 + f0)
        c = c + dt / 6 * (a + 2 * b + 2 * e + f)
        population.append(abs(c0)**2)
    assert abs(abs(c0)**2 + np.sum(abs(c)**2) - 1) < 1e-3
    return dt * np.arange(len(population)), np.array(population)


r_close = 20.0
v_weak = 2 * COULOMB * dipole**2 / r_close**3      # dipoles in line
golden_weak = 2 * np.pi * v_weak**2 * overlap_j
time, population = survival(v_weak, 1500.0)
late = time > 200
rate_dynamics = -np.polyfit(time[late], np.log(population[late]), 1)[0]
assert abs(rate_dynamics / golden_weak - 1) < 0.02
gap_weak = np.max(abs(population - np.exp(-golden_weak * time)))
assert gap_weak < 0.03
v_strong = 10 * v_weak
time, population = survival(v_strong, 40.0)
golden_strong = 2 * np.pi * v_strong**2 * overlap_j
gap_strong = np.max(abs(population - np.exp(-golden_strong * time)))
assert gap_strong > 0.1

# ---- orientation averages from explicit unit vectors ----
cosine, weight = np.polynomial.legendre.leggauss(24)
weight = weight / 2
angle = 2 * np.pi * np.arange(24) / 24
kappa2 = np.empty((24, 24, 24))
for i, ci in enumerate(cosine):
    u = np.array([np.sqrt(1 - ci**2), 0.0, ci])
    for j, cj in enumerate(cosine):
        sj = np.sqrt(1 - cj**2)
        w = np.array([sj * np.cos(angle), sj * np.sin(angle),
                      np.full(24, cj)])
        kappa2[i, j] = (u @ w - 3 * (u @ z_axis) * (z_axis @ w))**2
one_sided = np.einsum('ijk,j->i', kappa2, weight) / 24
assert np.allclose(one_sided, (1 + 3 * cosine**2) / 3, atol=1e-12)
mean_kappa2 = np.dot(weight, one_sided)
assert abs(mean_kappa2 - 2 / 3) < 1e-12
frozen = np.einsum('ijk,i,j->', np.exp(-1.5 * kappa2), weight, weight) / 24
assert frozen > np.exp(-1) + 0.01


# ---- sheet: sums over lattice sites against the continuum formulas ----
def sheet_sum(h, axis, in_plane=False, reach=1500.0):
    """Sum of kappa^2/R^6, averaged over acceptor directions."""
    m = spacing * np.arange(-150, 151)
    x, y = np.meshgrid(m, m)
    keep = x**2 + y**2 <= reach**2
    sites = np.stack([x[keep], y[keep], np.full(keep.sum(), -h)], axis=1)
    r = np.linalg.norm(sites, axis=1)
    n = sites / r[:, None]
    donor = np.eye(3)[axis]
    field = (donor - 3 * n * (n @ donor)[:, None]) / r[:, None]**3
    if in_plane:
        return np.sum(field[:, :2]**2) / 2
    return np.sum(field**2) / 3


def isotropic_sum(h, reach=1500.0):
    return np.mean([sheet_sum(h, axis, reach=reach) for axis in range(3)])


def continuum(h):
    return (2 / 3) * np.pi / (2 * spacing**2 * h**4)


lattice_ratio = {h: isotropic_sum(h) / continuum(h) for h in (5., 10., 30.)}
assert abs(lattice_ratio[30.0] - 1) < 1e-4
factor_perp = sheet_sum(60.0, 2) * spacing**2 * 60.0**4
factor_par = sheet_sum(60.0, 0) * spacing**2 * 60.0**4
assert abs(factor_perp / (np.pi / 2) - 1) < 1e-4
assert abs(factor_par / (np.pi / 4) - 1) < 1e-4
exponent_sheet = np.log2(isotropic_sum(60.0) / isotropic_sum(30.0))
exponent_flat = np.log2(sheet_sum(60.0, 2, True) / sheet_sum(30.0, 2, True))
factor_flat = sheet_sum(60.0, 2, True) * spacing**2 * 60.0**4
assert abs(exponent_sheet + 4) < 1e-3 and abs(exponent_flat + 4) < 1e-3
disc = 200.0
disc_fraction = isotropic_sum(height, disc) / continuum(height)
disc_formula = 1 - height**4 / (height**2 + disc**2)**2
assert abs(disc_fraction - disc_formula) < 3e-3
half_radius = np.sqrt(np.sqrt(2) - 1)
half_fraction = isotropic_sum(200.0, 200.0 * half_radius) / continuum(200.0)
assert abs(half_fraction - 0.5) < 0.01
exponent_disc = np.log2(isotropic_sum(4000., disc) / isotropic_sum(2000., disc))
assert abs(exponent_disc + 6) < 0.03

# ---- worked example ----
v_rms = np.sqrt(2 / 3) * COULOMB * dipole**2 / distance**3
rate = 2 * np.pi * v_rms**2 * overlap_j
radius6 = 2 * np.pi * (2 / 3) * (COULOMB * dipole**2)**2 * overlap_j / donor_decay
r0 = radius6**(1 / 6)
density = 1 / spacing**2
sheet_rate = donor_decay * np.pi * density * radius6 / (2 * height**4)
# independent road: add the golden-rule rates of all lattice sites
site_sum_rate = (2 * np.pi * (COULOMB * dipole**2)**2 * overlap_j
                 * isotropic_sum(height))
assert abs(site_sum_rate / sheet_rate - 1) < 1e-3
single_rate = donor_decay * radius6 / height**6
d0 = (np.pi * density * radius6 / 2)**0.25
assert d0 < 0.5 * HBAR_C / center_d

print(f"Transition dipole, each molecule: {dipole:.2f} e angstrom")
print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"Emission centre, absorption centre: {center_d:.2f}, {center_a:.2f} eV")
print(f"Standard deviation of each line: {width_d:.3f} eV")
print(f"Combined standard deviation: {joint_width:.4f} eV")
print(f"Spectral overlap J: {overlap_j:.4f} 1/eV")
print(f"Donor decay hbar k_D: {donor_decay:.2e} eV")
print(f"Donor decay k_D: {donor_decay / HBAR_EV_NS:.4f} 1/ns")
print(f"Pair distance R: {distance:.1f} angstrom")
print(f"Root-mean-square coupling at R: {v_rms:.4e} eV")
print(f"Pair transfer hbar k: {rate:.4e} eV")
print(f"Pair transfer k: {rate / HBAR_EV_NS:.4f} 1/ns")
print(f"Foerster radius R0: {r0:.2f} angstrom")
print(f"Pair efficiency at R: {rate / (rate + donor_decay):.4f}")
print(f"Acceptors per area: {density:.4f} 1/angstrom^2")
print(f"Sheet distance d: {height:.1f} angstrom")
print(f"Sheet transfer hbar k: {sheet_rate:.4e} eV")
print(f"Sheet transfer k: {sheet_rate / HBAR_EV_NS:.4f} 1/ns")
print(f"Same, summed over lattice sites, hbar k: {site_sum_rate:.4e} eV")
print(f"One acceptor at distance d, hbar k: {single_rate:.4e} eV")
print(f"Sheet rate / one-acceptor rate: {sheet_rate / single_rate:.2f}")
print(f"Sheet efficiency at d: {sheet_rate / (sheet_rate + donor_decay):.4f}")
print(f"Distance where sheet rate = k_D: {d0:.2f} angstrom")
print(f"Near-field limit hbar c/E at emission: {HBAR_C / center_d:.1f} angstrom")
for r, err in dipole_error.items():
    print(f"Dipole error, 5 angstrom pairs in line, R={r:.0f} angstrom: {100*err:.2f} %")
print(f"Exponent of V^2 for charge pairs, 100-200 angstrom: {pair_exponent:.4f}")
print(f"Thermal level sum: {joint_sum:.6f} 1/eV")
print(f"Overlap of the two thermal spectra: {spectral_product:.6f} 1/eV")
print(f"Dynamics, weak coupling V (R=20 angstrom, in line): {v_weak:.4e} eV")
print(f"Golden-rule hbar k there: {golden_weak:.4e} eV")
print(f"hbar k from the Schroedinger equation: {rate_dynamics:.4e} eV")
print(f"Largest population error, weak coupling: {gap_weak:.4f}")
print(f"Strong coupling V (ten times larger): {v_strong:.4e} eV")
print(f"Largest population error, strong coupling: {gap_strong:.4f}")
print(f"Mean kappa^2 by quadrature: {mean_kappa2:.6f}")
print(f"Frozen orientations, survival at mean rate x time = 1: {frozen:.4f}")
print(f"Scrambled orientations, same time: {np.exp(-1):.4f}")
for h, ratio in lattice_ratio.items():
    print(f"Lattice sum / sheet formula at d={h:.0f} angstrom: {ratio:.5f}")
print(f"Sheet exponent, 30-60 angstrom: {exponent_sheet:.5f}")
print(f"Sheet factor, perpendicular donor: {factor_perp:.5f}")
print(f"Sheet factor, parallel donor: {factor_par:.5f}")
print(f"Sheet factor, perpendicular donor, in-plane acceptors: {factor_flat:.5f}")
print(f"Exponent, in-plane acceptors: {exponent_flat:.5f}")
print(f"Disc of radius 200 angstrom, fraction at d, lattice: {disc_fraction:.4f}")
print(f"Same fraction from the formula: {disc_formula:.4f}")
print(f"Radius supplying half the rate, over d: {half_radius:.4f}")
print(f"Lattice fraction inside that radius, d=200 angstrom: {half_fraction:.4f}")
print(f"Exponent far from the disc, 2000-4000 angstrom: {exponent_disc:.4f}")
print("success")
```

It prints:

```
Transition dipole, each molecule: 1.50 e angstrom
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Emission centre, absorption centre: 2.00, 2.05 eV
Standard deviation of each line: 0.070 eV
Combined standard deviation: 0.0990 eV
Spectral overlap J: 3.5473 1/eV
Donor decay hbar k_D: 1.00e-07 eV
Donor decay k_D: 0.1519 1/ns
Pair distance R: 50.0 angstrom
Root-mean-square coupling at R: 2.1163e-04 eV
Pair transfer hbar k: 9.9825e-07 eV
Pair transfer k: 1.5166 1/ns
Foerster radius R0: 73.37 angstrom
Pair efficiency at R: 0.9089
Acceptors per area: 0.0100 1/angstrom^2
Sheet distance d: 100.0 angstrom
Sheet transfer hbar k: 2.4501e-06 eV
Sheet transfer k: 3.7223 1/ns
Same, summed over lattice sites, hbar k: 2.4500e-06 eV
One acceptor at distance d, hbar k: 1.5598e-08 eV
Sheet rate / one-acceptor rate: 157.08
Sheet efficiency at d: 0.9608
Distance where sheet rate = k_D: 222.48 angstrom
Near-field limit hbar c/E at emission: 986.6 angstrom
Dipole error, 5 angstrom pairs in line, R=10 angstrom: 33.33 %
Dipole error, 5 angstrom pairs in line, R=20 angstrom: 6.67 %
Dipole error, 5 angstrom pairs in line, R=50 angstrom: 1.01 %
Exponent of V^2 for charge pairs, 100-200 angstrom: -6.0017
Thermal level sum: 0.782682 1/eV
Overlap of the two thermal spectra: 0.782682 1/eV
Dynamics, weak coupling V (R=20 angstrom, in line): 8.0998e-03 eV
Golden-rule hbar k there: 1.4623e-03 eV
hbar k from the Schroedinger equation: 1.4676e-03 eV
Largest population error, weak coupling: 0.0099
Strong coupling V (ten times larger): 8.0998e-02 eV
Largest population error, strong coupling: 0.3733
Mean kappa^2 by quadrature: 0.666667
Frozen orientations, survival at mean rate x time = 1: 0.5293
Scrambled orientations, same time: 0.3679
Lattice sum / sheet formula at d=5 angstrom: 2.64742
Lattice sum / sheet formula at d=10 angstrom: 1.10909
Lattice sum / sheet formula at d=30 angstrom: 1.00000
Sheet exponent, 30-60 angstrom: -4.00001
Sheet factor, perpendicular donor: 1.57079
Sheet factor, parallel donor: 0.78539
Sheet factor, perpendicular donor, in-plane acceptors: 1.17810
Exponent, in-plane acceptors: -3.99992
Disc of radius 200 angstrom, fraction at d, lattice: 0.9600
Same fraction from the formula: 0.9600
Radius supplying half the rate, over d: 0.6436
Lattice fraction inside that radius, d=200 angstrom: 0.4980
Exponent far from the disc, 2000-4000 angstrom: -5.9839
success
```
